**Cavity and concentration dependence of an implicit-electrolyte capacitance**

The program studies a planar electrode with a smooth solvent switch and a 1:1 electrolyte whose ions begin at the plane $z_i$. It compares the series law $\varepsilon_0/C=L+z_i/\varepsilon_b+\lambda/(\varepsilon_b\sqrt{1+s^2})$ with a finite-volume solution of the nonlinear Poisson-Boltzmann equation. Here $C$ is the differential capacitance, $L$ the effective low-permittivity gap length, $\varepsilon_b$ the bulk relative permittivity, $\lambda$ the Debye length, and $s$ the surface charge divided by $\sqrt{8\varepsilon_0\varepsilon_b\nu kT}$, with $\nu$ the bulk number density of each ion species. Assertions cover the capacitance, the potential, the gap's share of $1/C$, and the responses to the cavity threshold $n_c$ and the concentration $c$ at selected states. They also cover the boundaries of gap dominance and the zero-charge concentration at which the two responses are equal. The largest relative deviation of the series capacitance from the numerical solution is $3.8\times10^{-7}$ over the states compared. For the chosen parameters, the gap supplies half of $1/C$ at 1.59 mM and zero charge, and the two responses are equal at 1.82 mM. When ions share the solvent's smooth switch, the output shows little change at 0.1 M and zero charge, but a capacitance of 18.3 instead of 7.96 µF/cm² at 5 µC/cm².

## Check in Python

```python
"""Capacitance of a planar electrode in an implicit electrolyte.

Result under test (1:1 electrolyte, ions excluded from the cavity region):
    1/C = L/eps0 + z_ion/(eps0*eps_b) + 1/C_D
    C_D = (eps0*eps_b/debye) * sqrt(1 + s^2),   s = sigma/sigma0
    dlnC/dln(n_c) = ell*C/eps0     at fixed sigma, with eps = 1 at the metal
    dlnC/dln(c)   = (C/C_D) / (2*(1 + s^2))     at fixed sigma
L       integral of 1/eps(z) - 1/eps_b: the low-permittivity gap
n_c     electron-density threshold at which the solvent switches on
ell     decay length of the electron density n(z) = n_ref*exp(-z/ell)
z_c     centre of the switch, z_ion = z_c + offset the plane where ions begin
sigma0  sqrt(8*eps0*eps_b*kT*number density of each ion species)
The formulas are compared with a finite-volume solution of the full
nonlinear Poisson-Boltzmann equation. Lengths are in angstrom inside the
solver; charges are in C/m^2, capacitances in F/m^2, concentrations in mol/L.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc, ndtri

EPS0, E = const.epsilon_0, const.e
T = 298.15
KT = const.k * T
EPS_B = 80.0
ELL = 0.45
TAU = 0.6
Z_C = 1.6
OFFSET = 1.5
ANG = 1e-10
MICRO = 0.01          # one microcoulomb per cm^2 in C/m^2


def switch(z, z_c):
    """Solvent switch evaluated from the electron density."""
    density_over_threshold = np.exp(-z / ELL) / np.exp(-z_c / ELL)
    return 0.5 * erfc(np.log(density_over_threshold) / (np.sqrt(2) * TAU))


def permittivity(z, z_c):
    return 1 + (EPS_B - 1) * switch(z, z_c)


def number_density(c):
    return 1000 * c * const.N_A


def debye(c):
    """Debye length in angstrom."""
    return np.sqrt(EPS0 * EPS_B * KT / (2 * number_density(c) * E**2)) / ANG


def sigma0(c):
    return np.sqrt(8 * EPS0 * EPS_B * KT * number_density(c))


def gap_length(z_c):
    return quad(lambda z: 1 / permittivity(z, z_c) - 1 / EPS_B,
                0, z_c + OFFSET, points=[z_c], epsabs=1e-11, limit=200)[0]


def series(c, sigma, z_c=Z_C):
    """Derived formulas: capacitance, shares, sensitivities, potential."""
    s = sigma / sigma0(c)
    gap = gap_length(z_c) * ANG / EPS0
    slab = (z_c + OFFSET) * ANG / (EPS0 * EPS_B)
    c_d = EPS0 * EPS_B / (debye(c) * ANG) * np.sqrt(1 + s**2)
    cap = 1 / (gap + slab + 1 / c_d)
    return dict(C=cap, CD=c_d, gap=gap * cap, slab=slab * cap,
                diffuse=cap / c_d, by_nc=ELL * ANG * cap / EPS0,
                by_c=0.5 * cap / c_d / (1 + s**2),
                V=sigma * (gap + slab) + 2 * KT / E * np.arcsinh(s))


def solve_pb(c, sigma, z_c=Z_C, with_gap=True, shared_switch=False):
    """Newton solution of the full Poisson-Boltzmann problem."""
    lam = debye(c)
    z_ion = z_c + OFFSET
    inner = np.linspace(0, z_ion, 801)
    stretch = np.linspace(0, np.log(1 + 25 * lam / 2), 3001)[1:]
    z = np.concatenate([inner, z_ion + 2 * np.expm1(stretch)])
    h = np.diff(z)
    mid = 0.5 * (z[1:] + z[:-1])
    eps = permittivity(mid, z_c) if with_gap else np.full(len(mid), EPS_B)
    allowed = switch(mid, z_c) if shared_switch else (mid > z_ion) * 1.0
    g = eps / (EPS_B * h)
    half = 0.5 * h * allowed / lam**2
    volume = half.copy()
    volume[1:] += half[:-1]
    load = sigma * E / (EPS0 * EPS_B * KT) * ANG
    y = np.zeros(len(g))              # last grid node is held at zero
    bands = np.zeros((3, len(g)))
    bands[0, 1:] = -g[:-1]
    bands[2, :-1] = -g[:-1]
    links = g.copy()
    links[1:] += g[:-1]
    converged = False
    for _ in range(500):
        flux = g * (y - np.append(y[1:], 0.0))
        residual = flux + volume * np.sinh(y)
        residual[1:] -= flux[:-1]
        residual[0] -= load
        bands[1] = links + volume * np.cosh(y)
        step = solve_banded((1, 1), bands, -residual)
        y = y + step
        if np.max(np.abs(step)) < 1e-7:
            converged = True
            break
    assert converged
    bands[1] = links + volume * np.cosh(y)
    unit = np.zeros(len(g))
    unit[0] = 1.0
    response = solve_banded((1, 1), bands, unit)[0]
    ionic = volume * np.sinh(y)
    inside = np.sum(ionic[z[:-1] < z_c]) / load if sigma else 0.0
    return dict(C=EPS0 * EPS_B / (response * ANG), V=y[0] * KT / E,
                y_ion=y[800], inside=inside)


def pb_sensitivities(c, sigma, **options):
    """Logarithmic derivatives from re-solving with changed n_c and c."""
    d = 0.02
    more = solve_pb(c, sigma, z_c=Z_C - ELL * d, **options)["C"]
    less = solve_pb(c, sigma, z_c=Z_C + ELL * d, **options)["C"]
    by_nc = np.log(more / less) / (2 * d)
    more = solve_pb(c * np.exp(d), sigma, **options)["C"]
    less = solve_pb(c * np.exp(-d), sigma, **options)["C"]
    return by_nc, np.log(more / less) / (2 * d)


def pb_gap_share(c, sigma):
    """Share of 1/C that vanishes when the gap is filled with solvent."""
    return 1 - (solve_pb(c, sigma)["C"]
                / solve_pb(c, sigma, with_gap=False)["C"])


concentrations = [1e-4, 1e-3, 1e-2, 1e-1, 1.0]
charges = [0.0, 5 * MICRO]

# Series law, potential and gap share against the full solution
worst = 0.0
for c in concentrations:
    for sigma in charges + [0.5 * MICRO]:
        formula, full = series(c, sigma), solve_pb(c, sigma)
        worst = max(worst, abs(full["C"] / formula["C"] - 1))
        assert abs(full["V"] - formula["V"]) < 1e-4
        assert abs(pb_gap_share(c, sigma) - formula["gap"]) < 2e-4
assert worst < 2e-4

# Sensitivities and their ratio against re-solved problems
for c, sigma in [(0.1, 0.0), (0.1, 5 * MICRO), (1e-4, 0.0),
                 (1e-4, 0.5 * MICRO), (1.0, 0.0)]:
    by_nc, by_c = pb_sensitivities(c, sigma)
    formula = series(c, sigma)
    assert abs(by_nc / formula["by_nc"] - 1) < 2e-3
    assert abs(by_c / formula["by_c"] - 1) < 2e-3
    s = sigma / sigma0(c)
    ratio = 2 * EPS_B * ELL / debye(c) * (1 + s**2)**1.5
    assert abs(by_nc / by_c / ratio - 1) < 4e-3

# Boundaries at zero charge and the boundary charge in dilute solution
L = gap_length(Z_C)
z_ion = Z_C + OFFSET
lam_half = EPS_B * L - z_ion
lam_equal = 2 * EPS_B * ELL
c_half = (debye(1.0) / lam_half)**2
c_equal = (debye(1.0) / lam_equal)**2
assert abs(pb_gap_share(c_half, 0.0) - 0.5) < 2e-4
assert pb_gap_share(c_half / 2, 0.0) < 0.5 < pb_gap_share(2 * c_half, 0.0)
nc_equal, conc_equal = pb_sensitivities(c_equal, 0.0)
assert abs(nc_equal / conc_equal - 1) < 4e-3
dilute = 1e-4
sigma_star = sigma0(dilute) * np.sqrt((debye(dilute) / lam_half)**2 - 1)
assert abs(pb_gap_share(dilute, sigma_star) - 0.5) < 2e-4
v_star = solve_pb(dilute, sigma_star)["V"]

# Counter-ion concentration at the ion plane at the higher charge
contact = 0.1 * np.exp(2 * np.arcsinh(charges[1] / sigma0(0.1)))
contact_pb = 0.1 * np.exp(solve_pb(0.1, charges[1])["y_ion"])
assert abs(contact_pb / contact - 1) < 1e-3

# Ions that share the solvent's smooth switch
shared = solve_pb(0.1, 0.0, shared_switch=True)
shared_nc, shared_c = pb_sensitivities(0.1, 0.0, shared_switch=True)
assert abs(shared_nc / (ELL * ANG * shared["C"] / EPS0) - 1) < 2e-3
assert shared_nc > 3 * shared_c
shared_high = solve_pb(0.1, charges[1], shared_switch=True)

# Comparison at a fixed potential
shift = ELL * np.log(2)
potential = 0.5


def at_potential(c, z_c=Z_C):
    sigma = brentq(lambda q: series(c, q, z_c)["V"] - potential, 0, 0.5)
    full = solve_pb(c, sigma, z_c=z_c)
    assert abs(full["V"] - potential) < 1e-4
    return sigma, full["C"]


fixed_c = [at_potential(c) for c in (0.01, 0.1, 1.0)]
fixed_nc = [at_potential(0.1, Z_C + shift), at_potential(0.1, Z_C - shift)]
assert fixed_nc[1][1] / fixed_nc[0][1] > fixed_c[2][1] / fixed_c[0][1]

print(f"eps_b = {EPS_B:.0f}, T = {T} K, kT/e = {1000*KT/E:.2f} mV")
print(f"ell = {ELL} A, tau = {TAU}, z_c = {Z_C} A, offset = {OFFSET} A")
print(f"n_ref/n_c = {np.exp(Z_C/ELL):.1f}; z_ion = {z_ion:.2f} A")
z_two = Z_C + TAU * ELL * ndtri(1 / (EPS_B - 1))
assert abs(permittivity(z_two, Z_C) - 2) < 1e-8
print(f"position where eps = 2: {z_two:.3f} A")
print(f"gap length L = {L:.4f} A; z_ion/eps_b = {z_ion/EPS_B:.4f} A")
print(f"gap capacitance eps0/L = {100*EPS0/(L*ANG):.3f} uF/cm2")
print(f"shift of z_c for a factor 2 in n_c = {shift:.3f} A")
print(f"largest relative error of series law = {worst:.1e}")
for c in concentrations:
    print(f"c = {c:g} M: Debye length {debye(c):.2f} A, "
          f"sigma0 {sigma0(c)/MICRO:.4f} uC/cm2")
for sigma in charges:
    print(f"sigma = {sigma/MICRO:.0f} uC/cm2; C, C_D in uF/cm2:")
    for c in concentrations:
        r = series(c, sigma)
        print(f" c={c:g} M: C={100*r['C']:.3f} C_D={100*r['CD']:.2f} "
              f"shares gap/slab/diffuse={r['gap']:.3f}/{r['slab']:.3f}/"
              f"{r['diffuse']:.3f}")
        low = series(c, sigma, Z_C + shift)["C"]
        high = series(c, sigma, Z_C - shift)["C"]
        print(f"  dlnC/dln n_c={r['by_nc']:.4f} dlnC/dln c={r['by_c']:.6f}"
              f" C(n_c/2)={100*low:.3f} C(2n_c)={100*high:.3f}")
print(f"gap share 1/2 at zero charge: Debye length {lam_half:.2f} A, "
      f"c = {1000*c_half:.3f} mM")
print(f"equal sensitivities at zero charge: Debye length "
      f"{lam_equal:.2f} A, c = {1000*c_equal:.3f} mM")
print(f"c = 0.1 mM: gap share 1/2 at sigma = {sigma_star/MICRO:.4f} "
      f"uC/cm2, V = {v_star:.4f} V from zero charge")
print(f"counter-ions at ion plane, 0.1 M, 5 uC/cm2: {contact:.3f} M")
print(f"shared switch, 0.1 M, zero charge: C = {100*shared['C']:.3f} "
      f"uF/cm2, dlnC/dln n_c = {shared_nc:.4f}, dlnC/dln c = {shared_c:.4f}")
print(f"shared switch, 0.1 M, 5 uC/cm2: C = {100*shared_high['C']:.3f} "
      f"uF/cm2, ionic charge at z < z_c: {shared_high['inside']:.3f}")
print(f"fixed potential {potential} V from zero charge:")
for c, (q, cap) in zip((0.01, 0.1, 1.0), fixed_c):
    print(f" c={c:g} M: sigma={q/MICRO:.3f} uC/cm2 C={100*cap:.3f} uF/cm2")
for name, (q, cap) in zip(("n_c/2", "2n_c"), fixed_nc):
    print(f" 0.1 M, {name}: sigma={q/MICRO:.3f} uC/cm2 "
          f"C={100*cap:.3f} uF/cm2")
print("finished without a failed check")
```

It prints:

```
eps_b = 80, T = 298.15 K, kT/e = 25.69 mV
ell = 0.45 A, tau = 0.6, z_c = 1.6 A, offset = 1.5 A
n_ref/n_c = 35.0; z_ion = 3.10 A
position where eps = 2: 0.996 A
gap length L = 1.0010 A; z_ion/eps_b = 0.0387 A
gap capacitance eps0/L = 8.845 uF/cm2
shift of z_c for a factor 2 in n_c = 0.312 A
largest relative error of series law = 3.8e-07
c = 0.0001 M: Debye length 307.10 A, sigma0 0.1185 uC/cm2
c = 0.001 M: Debye length 97.11 A, sigma0 0.3748 uC/cm2
c = 0.01 M: Debye length 30.71 A, sigma0 1.1852 uC/cm2
c = 0.1 M: Debye length 9.71 A, sigma0 3.7480 uC/cm2
c = 1 M: Debye length 3.07 A, sigma0 11.8522 uC/cm2
sigma = 0 uC/cm2; C, C_D in uF/cm2:
 c=0.0001 M: C=1.815 C_D=2.31 shares gap/slab/diffuse=0.205/0.008/0.787
  dlnC/dln n_c=0.0922 dlnC/dln c=0.393433 C(n_c/2)=1.706 C(2n_c)=1.939
 c=0.001 M: C=3.929 C_D=7.29 shares gap/slab/diffuse=0.444/0.017/0.539
  dlnC/dln n_c=0.1997 dlnC/dln c=0.269317 C(n_c/2)=3.451 C(2n_c)=4.560
 c=0.01 M: C=6.219 C_D=23.07 shares gap/slab/diffuse=0.703/0.027/0.270
  dlnC/dln n_c=0.3161 dlnC/dln c=0.134820 C(n_c/2)=5.102 C(2n_c)=7.964
 c=0.1 M: C=7.625 C_D=72.94 shares gap/slab/diffuse=0.862/0.033/0.105
  dlnC/dln n_c=0.3875 dlnC/dln c=0.052271 C(n_c/2)=6.011 C(2n_c)=10.426
 c=1 M: C=8.212 C_D=230.65 shares gap/slab/diffuse=0.928/0.036/0.036
  dlnC/dln n_c=0.4174 dlnC/dln c=0.017802 C(n_c/2)=6.370 C(2n_c)=11.555
sigma = 5 uC/cm2; C, C_D in uF/cm2:
 c=0.0001 M: C=7.830 C_D=97.33 shares gap/slab/diffuse=0.885/0.034/0.080
  dlnC/dln n_c=0.3980 dlnC/dln c=0.000023 C(n_c/2)=6.137 C(2n_c)=10.813
 c=0.001 M: C=7.832 C_D=97.58 shares gap/slab/diffuse=0.885/0.034/0.080
  dlnC/dln n_c=0.3980 dlnC/dln c=0.000224 C(n_c/2)=6.138 C(2n_c)=10.816
 c=0.01 M: C=7.847 C_D=100.00 shares gap/slab/diffuse=0.887/0.034/0.078
  dlnC/dln n_c=0.3988 dlnC/dln c=0.002087 C(n_c/2)=6.148 C(2n_c)=10.845
 c=0.1 M: C=7.958 C_D=121.61 shares gap/slab/diffuse=0.900/0.035/0.065
  dlnC/dln n_c=0.4045 dlnC/dln c=0.011772 C(n_c/2)=6.216 C(2n_c)=11.058
 c=1 M: C=8.235 C_D=250.34 shares gap/slab/diffuse=0.931/0.036/0.033
  dlnC/dln n_c=0.4185 dlnC/dln c=0.013963 C(n_c/2)=6.383 C(2n_c)=11.601
gap share 1/2 at zero charge: Debye length 76.98 A, c = 1.591 mM
equal sensitivities at zero charge: Debye length 72.00 A, c = 1.819 mM
c = 0.1 mM: gap share 1/2 at sigma = 0.4577 uC/cm2, V = 0.1596 V from zero charge
counter-ions at ion plane, 0.1 M, 5 uC/cm2: 0.901 M
shared switch, 0.1 M, zero charge: C = 7.753 uF/cm2, dlnC/dln n_c = 0.3940, dlnC/dln c = 0.0533
shared switch, 0.1 M, 5 uC/cm2: C = 18.333 uF/cm2, ionic charge at z < z_c: 0.127
fixed potential 0.5 V from zero charge:
 c=0.01 M: sigma=3.472 uC/cm2 C=7.608 uF/cm2
 c=0.1 M: sigma=3.863 uC/cm2 C=7.875 uF/cm2
 c=1 M: sigma=4.109 uC/cm2 C=8.228 uF/cm2
 0.1 M, n_c/2: sigma=3.027 uC/cm2 C=6.123 uF/cm2
 0.1 M, 2n_c: sigma=5.360 uC/cm2 C=11.104 uF/cm2
finished without a failed check
```
